Escape cone and redirection factor for channel and avalanche injection

A hot carrier enters an insulator over the band step φ when enough of its energy belongs to motion along the interface normal. This tutorial derives the chance of that event after an isotropic collision, first at one energy E and then averaged over the energies that a field F supplies. The result is

P ≈ [eFL/(4φ)] exp[−φ/(eFL)],

where L is the mean free path and P is counted per redirected carrier.

1. Premises and conventions

Energies are kinetic energies in the semiconductor, measured from the edge of the carrier's band. The elementary charge e is positive, and F is the magnitude of the field. The angle θ lies between the carrier's momentum and the normal that points into the insulator. The derivation uses these premises:

(a) The interface is flat, and the potential energy rises there abruptly by φ. Momentum parallel to the interface is conserved.
(b) The band is parabolic and isotropic, with the same mass m on both sides.
(c) The carrier moves classically at the step: it crosses if normal motion remains on the far side, and otherwise it is reflected.
(d) The redirecting collision is elastic and sends the carrier into every direction of the full sphere with equal probability per solid angle.
(e) Redirection takes place next to the interface, so that neither a further collision nor a further potential drop intervenes. A carrier that heads away or is reflected gets no second attempt.
(f) Before redirection, carriers start from rest and fly along a uniform field. The collision probability per unit length is 1/L at every energy, and redirecting collisions are the same share of all collisions at every energy.

2. The escape cone

Let the redirected carrier have momentum p, so that E = p²/(2m). Its parallel and normal components are p sin θ and p cos θ. The parallel component survives the crossing. If q is the normal component in the insulator, energy conservation reads

E = φ + (p² sin²θ)/(2m) + q²/(2m).

Since p²/(2m) = E, this gives

q²/(2m) = E − φ − E sin²θ = E cos²θ − φ.   (1)

Crossing requires the right side to be positive and the carrier to head towards the insulator, so that cos θ > 0. Both conditions together are

cos θ > √(φ/E).   (2)

For E > φ these directions fill a cone around the normal. Its half-angle θc obeys cos θc = √(φ/E). From tan²θc = 1/cos²θc − 1 it follows that

tan θc = √[(E − φ)/φ].   (3)

The cone closes at E = φ. Below φ no direction leads across.

3. The escape probability at one energy

The solid angle between θ and θ + dθ is 2π sin θ dθ, and the full sphere has 4π. By premise (d), the escape probability is

p_esc(E) = (1/4π) ∫ from 0 to θc of 2π sin θ dθ = (1/2)(1 − cos θc).

Inserting cos θc gives

p_esc(E) = (1/2)[1 − √(φ/E)] for E > φ, and zero otherwise.   (4)

As E grows without limit, p_esc tends to 1/2: the other half of the carriers heads away from the insulator.

4. The law near threshold

Write u = (E − φ)/φ for the relative excess energy. Then φ/E = 1/(1 + u), and equation (4) can be written as an integral:

p_esc = (1/2)[1 − (1 + u)^(−1/2)] = (1/4) ∫ from 0 to u of (1 + s)^(−3/2) ds.

For s > 0 the integrand is smaller than 1. It is also convex, so it lies above its tangent at s = 0, which is 1 − 3s/2. Integrating both bounds gives

u/4 − 3u²/16 < p_esc < u/4.   (5)

Thus, for small u,

p_esc ≈ (E − φ)/(4φ).   (6)

The linear law overestimates the escape probability, by less than 3u²/16. The following values come from equations (3), (4) and (6).

E/φ | θc in degrees | p_esc | linear law
1.05 | 12.6 | 0.0120 | 0.0125
1.20 | 24.1 | 0.0436 | 0.0500
1.50 | 35.3 | 0.0918 | 0.1250
2.00 | 45.0 | 0.1464 | 0.2500

5. Redirections and arrivals are different counts

Equation (4) gives every redirection next to the interface the same weight. A plasma that fills the semiconductor up to the interface can instead be counted by its arrivals. Let it contain n carriers per volume, all with speed v and isotropic directions. The number arriving per area and time is

∫ from 0 to π/2 of n v cos θ (1/2) sin θ dθ = nv/4.

With the upper limit θc, the same integral gives the carriers that cross:

(nv/4) sin²θc = (nv/4)(1 − φ/E).

Per arriving carrier, the crossing probability is therefore 1 − φ/E, which near threshold is (E − φ)/φ. This is four times the linear law (6). One factor of 2 arises because arrivals exclude the half-sphere of directions that lead away. The other arises because arrivals are weighted by cos θ, which is 1 along the normal and averages 1/2 over the half-sphere. A rate of redirections must therefore be multiplied by equation (4), and a rate of arrivals by 1 − φ/E.

6. The energy tail supplied by the field

Consider a point next to the interface and the field line along which carriers reach it. Let g flights start per unit length and time, uniformly along this line. A carrier that starts a distance d upstream arrives without a collision with probability exp(−d/L), because the collision probability per length is constant. It arrives with energy E = eFd.

Define the energy scale

w = eFL.   (7)

A length interval dd corresponds to dE = eF dd. The arrivals per unit time with energies between E and E + dE therefore number

g exp(−E/w) dE/(eF).

For an upstream region without end, integration over all energies gives a total of gL. Division by this total yields the normalised distribution

f(E) = (1/w) exp(−E/w).   (8)

By premise (f), redirecting collisions select the same fraction of carriers at each energy, so equation (8) also describes the redirected carriers.

The argument applies to both geometries. In channel injection, the field is parallel to the interface. A carrier then has no normal energy before its collision and depends on redirection to cross. In avalanche injection in a capacitor, the field is normal to the interface and drives the carriers towards it. Those that collide next to the interface lose their preferred direction and must meet condition (2) anew. Those that arrive without this collision form a separate, straight stream, which P does not include.

7. The average over the tail

The injection probability per redirected carrier is

P = ∫ from φ to ∞ of p_esc(E) f(E) dE.   (9)

Substitute E = φ + ws, so that dE = w ds and u = ws/φ. The exponential splits into exp(−φ/w) exp(−s), and

P = exp(−φ/w) ∫ from 0 to ∞ of p_esc(φ + ws) exp(−s) ds.

The linear law (6) replaces p_esc by ws/(4φ). Since the integral of s exp(−s) from 0 to ∞ is 1, the result is

P₀ = [w/(4φ)] exp(−φ/w) = [eFL/(4φ)] exp[−φ/(eFL)].   (10)

The bounds (5) show how close P₀ is to P. The integral of s² exp(−s) is 2, so the lower bound in (5) subtracts (3/16)(w/φ)² × 2 = (3/8)(w/φ)² from w/(4φ). Hence

P₀[1 − 3w/(2φ)] < P < P₀.   (11)

The ratio P/P₀ therefore tends to 1 as w/φ tends to zero.

The integral (9) also has a closed form. Its first part, with the constant 1/2, gives (1/2) exp(−φ/w). In the second part, set E = wy² and x = φ/w:

∫ from φ to ∞ of √(φ/E) exp(−E/w) dE/w = 2√x ∫ from √x to ∞ of exp(−y²) dy = √(πx) erfc(√x).

Together,

P = (1/2)[exp(−x) − √(πx) erfc(√x)], with x = φ/(eFL).   (12)

8. What the factors mean

The exponential in equation (10) is the fraction of carriers with energy above φ, since the integral of f(E) from φ to ∞ is exp(−φ/w). A carrier moving straight along the normal would cross with any such energy. Random redirection multiplies this fraction by

R = eFL/(4φ),   (13)

which is the redirection factor in the linear law. It is small when w is small compared with φ, because the carriers above the step then have a mean excess energy of w and a narrow cone.

The field sensitivity follows from ln P₀ = ln w − ln(4φ) − φ/w. At fixed L and φ, w is proportional to F, and

d ln P₀/d ln F = 1 + φ/(eFL).   (14)

The 1 comes from the widening of the cone and the second term from the filling of the tail.

The linear law also gives the mean energy with which carriers enter the insulator. Their kinetic energy there is E − φ = ws, and their distribution in s is proportional to s exp(−s). The mean of s is the integral of s² exp(−s) divided by that of s exp(−s), which is 2. The mean entrance energy is therefore 2eFL.

9. Illustration: avalanche plasma in a pulsed p-Si MOS capacitor

A model capacitor at 300 K has a lightly doped p-type silicon layer of thickness t = 200 nm between the gate insulator and a heavily doped p-type substrate. A positive gate pulse depletes the layer and drives electrons towards the insulator. The pulse holds the field at the interface at F = 5 × 10⁵ V/cm. The step is assumed to be φ = 3.1 eV and the mean free path L = 7 nm. The charge of the plasma itself is left out of the field.

First, the uniformity of the field is checked. The acceptor density is N = 10¹⁵ cm⁻³. The compiled static dielectric constant of silicon is 11.7 (Ioffe Institute). By Gauss's law, the field falls across the depleted layer by the fraction

δ = eNt/(ε_r ε₀ F) = 0.619 percent.

The energy scale is w = eFL = 0.350 eV, so x = φ/w = 8.86. A flight that just reaches the step energy has the length φ/(eF) = 62.0 nm, which fits into the layer.

The probability follows in three steps:

Fraction of the tail above the step: exp(−x) = 1.42 × 10⁻⁴
Redirection factor: R = 0.0282
Injection probability from equation (10): P₀ = 4.02 × 10⁻⁶

The closed form (12) gives P = 3.48 × 10⁻⁶, which lies between the bounds 3.34 × 10⁻⁶ and 4.02 × 10⁻⁶ of equation (11).

Two idealisations of the field region can now be checked. An electron starting at depth d arrives with an energy between eF(1 − δ)d and eFd. Since p_esc does not fall with energy, the average lies between the values of equation (12) at the fields F(1 − δ) and F, which are 3.27 × 10⁻⁶ and 3.48 × 10⁻⁶. Limiting the starting depths to the layer removes at most (1/2) exp(−t/L) from the integral, which is less than a millionth of P.

At the mean energy of the carriers above the step, φ + w, the escape cone has a half-angle of 18.6 degrees by equation (3). The injected electrons enter the insulator with a mean kinetic energy of 2w = 0.700 eV in the linear law. By equation (14), the logarithmic field sensitivity is 9.86.

Finally, assume that each pulse causes G = 10¹⁰ redirections per cm² next to the interface, and let the pulses repeat unchanged at a rate of 10⁶ per second. Each pulse then injects GP = 3.48 × 10⁴ redirected electrons per cm². The mean current density of this stream is

J = e G P × (pulse rate) = 5.57 × 10⁻⁹ A/cm².

In this model capacitor, one redirection in 2.87 × 10⁵ therefore leads to an injected electron.